# Line Tension and the Contact Angle of a Dewetted Nanoparticle: verification in Python

```python
# Result under test: an isotropic particle of fixed volume on a rigid flat
# substrate has cos(theta) = cos(theta_Y) - tau/(gamma*a).
# theta: contact angle through the particle; theta_Y: angle without line tension
# gamma: surface energy (J/m^2); tau: line tension; a: base radius (nm)
# wet: bare-substrate energy minus interface energy (J/m^2)
# R: cap radius (nm); delta: curvature-correction length (nm)
# Internal units: energy 1e-18 J = (J/m^2) nm^2; line tension 1e-9 J/m.
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.optimize import root, minimize_scalar
from scipy.constants import k as boltzmann

nodes, weights = leg.leggauss(40)


def unit_cap(c):
    """Area and volume of a cap of unit sphere radius, by quadrature."""
    theta = np.arccos(c)
    phi = theta * (nodes + 1) / 2
    w = weights * theta / 2
    area = np.sum(w * 2 * np.pi * np.sin(phi))
    volume = np.sum(w * np.pi * np.sin(phi)**3)
    return area, volume


def cap(c, volume):
    area1, volume1 = unit_cap(c)
    R = (volume / volume1)**(1 / 3)
    return R, R * np.sqrt(1 - c*c), R*R * area1


def volume_from_base(c, a):
    return unit_cap(c)[1] * (a / np.sqrt(1 - c*c))**3


def energy(c, volume, gamma, wet, tau=0.0, delta=0.0):
    R, a, area = cap(c, volume)
    return (gamma * area * (1 - 2*delta/R)
            - wet * np.pi * a*a + 2*np.pi*a*tau)


def best_cosine(volume, gamma, wet, tau=0.0, delta=0.0):
    result = minimize_scalar(
        lambda c: energy(c, volume, gamma, wet, tau, delta),
        bounds=(-0.9, 0.5), method="bounded", options={"xatol": 1e-10})
    assert result.success
    return result.x


def free_profile(volume, gamma, wet, tau, degree=12):
    """Stationary axisymmetric shape; neither cap nor angle is imposed.

    The profile is the distance rho(u) from the base centre, where u is the
    cosine of the polar angle. Lengths are scaled by volume**(1/3).
    """
    scale = volume**(1 / 3)
    u = (nodes + 1) / 2
    w = weights / 2
    basis = leg.legvander(nodes, degree)
    identity = np.eye(degree + 1)
    slope_basis = np.column_stack(
        [2 * leg.legval(nodes, leg.legder(row)) for row in identity])
    edge = leg.legvander(np.array([-1.0]), degree)[0]
    edge_slope = np.array(
        [2 * leg.legval(-1.0, leg.legder(row)) for row in identity])
    wet_ratio, line_ratio = wet / gamma, tau / (gamma * scale)

    def equations(unknown):
        coef, pressure = unknown[:-1], unknown[-1]
        rho, slope = basis @ coef, slope_basis @ coef
        root_term = np.sqrt(rho**2 + (1 - u*u) * slope**2)
        area_grad = 2*np.pi * (
            (w * (root_term + rho**2 / root_term)) @ basis
            + (w * rho * (1 - u*u) * slope / root_term) @ slope_basis)
        volume_grad = 2*np.pi * ((w * rho**2) @ basis)
        a = edge @ coef
        energy_grad = (area_grad - wet_ratio * 2*np.pi*a*edge
                       + 2*np.pi*line_ratio*edge)
        volume_now = 2*np.pi/3 * np.sum(w * rho**3)
        return np.append(energy_grad - pressure*volume_grad, volume_now - 1)

    start = np.zeros(degree + 2)
    start[0], start[1], start[-1] = 0.745, 0.175, 3.0
    solution = root(equations, start, tol=1e-12)
    assert np.max(np.abs(equations(solution.x))) < 1e-8
    coef = solution.x[:-1]
    a, slope = edge @ coef, edge_slope @ coef
    cosine = -slope / np.hypot(a, slope)
    rho = basis @ coef
    # On any sphere centred on the axis, rho^2 is linear in height.
    matrix = np.column_stack([rho*u, np.ones_like(u)])
    fit = np.linalg.lstsq(matrix, rho**2, rcond=None)[0]
    nonspherical = np.max(np.abs(matrix @ fit - rho**2)) / a**2
    return cosine, a * scale, nonspherical


# Round model inputs
gamma = 1.0
tau_SI = 1e-10
tau = tau_SI / 1e-9
a = 10.0
theta_Y = 120.0
c_Y = np.cos(np.radians(theta_Y))
wet = gamma * c_Y
shift = -tau / (gamma*a)
c = c_Y + shift
V = volume_from_base(c, a)

# Free shape: cap form, base radius and contact angle
c_free, a_free, nonspherical = free_profile(V, gamma, wet, tau)
c_coarse = free_profile(V, gamma, wet, tau, degree=8)[0]
c_zero, a_zero, _ = free_profile(V, gamma, wet, 0.0)
assert abs(c_free - c) < 1e-6
assert abs(a_free - a) < 1e-5
assert nonspherical < 1e-6
assert abs(c_coarse - c_free) < 1e-5
assert abs(c_zero - c_Y) < 1e-6

# Size dependence, opposite sign and another surface energy
size_rows = []
for radius in (2.0, 5.0, 20.0, 50.0):
    expected = c_Y - tau/(gamma*radius)
    got, got_a, _ = free_profile(
        volume_from_base(expected, radius), gamma, wet, tau)
    assert abs(got - expected) < 1e-6
    assert abs(got_a - radius) < 1e-5 * radius
    size_rows.append((radius, got - c_Y))
c_negative, a_negative, _ = free_profile(V, gamma, wet, -tau)
assert abs(c_negative - c_Y - tau/(gamma*a_negative)) < 1e-6
assert c_negative > c_Y
gamma_Ni = 2.0
c_Ni_expected = c_Y - tau/(gamma_Ni*a)
c_Ni, a_Ni, _ = free_profile(
    volume_from_base(c_Ni_expected, a), gamma_Ni, gamma_Ni*c_Y, tau)
assert abs(c_Ni - c_Ni_expected) < 1e-6
assert abs(a_Ni - a) < 1e-5

# Closed geometry and fixed-volume derivatives against quadrature
for trial in (-0.7, c, 0.3):
    area1, volume1 = unit_cap(trial)
    assert abs(area1 - 2*np.pi*(1-trial)) < 1e-11
    assert abs(volume1 - np.pi*(2+trial)*(1-trial)**2/3) < 1e-11
    h = 1e-4
    Rp, ap, Ap = cap(trial+h, V)
    Rm, am, Am = cap(trial-h, V)
    assert abs((Ap-Am)/(np.pi*(ap*ap-am*am)) - trial) < 1e-6
    assert abs(np.log(Rp/Rm)/(2*h)
               - (1+trial)/((2+trial)*(1-trial))) < 1e-6
    assert abs(np.log(ap/am)/(2*h)
               - 1/((2+trial)*(1-trial*trial))) < 1e-6

# Stiffness at stationary points, on both sides of the stability limit
limit = (2+c)*(1-c*c)


def stiffness(line_tension):
    return 2*np.pi*gamma*a*a/limit * (1-line_tension/(gamma*a*limit))


for line_tension in (tau, 1.2*gamma*a*limit):
    local_wet = gamma*c + line_tension/a
    h = 1e-3
    values = [energy(x, V, gamma, local_wet, line_tension)
              for x in (c-h, c, c+h)]
    numerical = (values[0] - 2*values[1] + values[2]) / h**2
    assert abs(numerical/stiffness(line_tension) - 1) < 1e-3
    assert (numerical > 0) == (line_tension < gamma*a*limit)

# Thermal width of the one-parameter cap mode
temperature = 1100.0
thermal_energy = boltzmann*temperature/1e-18
sigma = np.sqrt(thermal_energy/stiffness(tau))
grid = np.linspace(c-8*sigma, c+8*sigma, 801)
E = np.array([energy(x, V, gamma, wet, tau) for x in grid])
probability = np.exp(-(E-E.min())/thermal_energy)
probability /= probability.sum()
mean = np.sum(probability*grid)
sigma_integral = np.sqrt(np.sum(probability*(grid-mean)**2))
assert abs(sigma_integral/sigma - 1) < 0.01

# Curvature-dependent surface energy, without line tension
delta = 0.1
c_curved = best_cosine(V, gamma, wet, delta=delta)
R_curved, a_curved, _ = cap(c_curved, V)
assert abs(c_curved - c_Y + 2*delta/R_curved) < 1e-6
apparent_tau = -(c_curved-c_Y)*gamma*a_curved*1e-9
assert abs(apparent_tau - 2*gamma*delta*np.sqrt(1-c_curved**2)*1e-9) < 1e-14

# Surface-energy spread at fixed substrate-minus-interface energy
spread = 0.05
c_spread = best_cosine(V, gamma*(1+spread), wet)
assert abs(c_spread - c_Y/(1+spread)) < 1e-6

# One atomic spacing of contact-line displacement at fixed volume
spacing = 0.25
atomic_change = limit*spacing/a
low, high = -0.8, 0.2
target = a + spacing
for _ in range(60):
    middle = (low+high)/2
    if cap(middle, V)[1] < target:
        low = middle
    else:
        high = middle
atomic_full = (low+high)/2 - c
assert abs(atomic_full/atomic_change - 1) < 0.1  # finite displacement

# Scaling estimate for elastic energy relative to surface energy
modulus_GPa, strain = 200.0, 0.001
elastic_ratio = modulus_GPa*1e9*strain**2*a*1e-9/gamma

theta = np.degrees(np.arccos(c_free))
angle_linear = np.degrees(-shift/np.sqrt(1-c_Y*c_Y))
assert abs(theta-theta_Y-angle_linear) < 0.01

print(f"Surface energy: {gamma:.1f} J/m^2")
print(f"Line tension: {tau_SI:.1e} J/m")
print(f"Base radius with line tension: {a:.2f} nm")
print(f"Line tension / surface energy: {tau/gamma:.3f} nm")
print(f"Young angle: {theta_Y:.2f} deg")
print(f"Young cosine: {c_Y:.4f} (dimensionless)")
print(f"Cosine change, formula: {shift:.5f} (dimensionless)")
print(f"Cosine change, free shape: {c_free-c_Y:.5f} (dimensionless)")
print(f"Cosine with line tension: {c_free:.4f} (dimensionless)")
print(f"Angle with line tension: {theta:.2f} deg")
print(f"Angle increase: {theta-theta_Y:.3f} deg")
print(f"Angle increase, linear estimate: {angle_linear:.3f} deg")
print(f"Particle volume: {V:.1f} nm^3")
print(f"Cap radius: {cap(c, V)[0]:.3f} nm")
print(f"Base radius at same volume, zero tau: {a_zero:.3f} nm")
print(f"Free-shape departure from sphere: {nonspherical:.1e} (relative)")
print(f"Cosine shift, degree 8 to 12: {c_free-c_coarse:.1e} (dimensionless)")
for radius, change in size_rows:
    print(f"Cosine change at base radius {radius:.0f} nm: {change:.5f}")
print(f"Cosine change for negative tau: {c_negative-c_Y:.5f}")
print(f"Base radius for negative tau: {a_negative:.3f} nm")
print(f"Rough nickel surface energy: {gamma_Ni:.1f} J/m^2")
print(f"Cosine change at nickel surface energy: {c_Ni-c_Y:.5f}")
print(f"Stability limit of tau/(gamma*a): {limit:.3f} (dimensionless)")
print(f"Cap-mode stiffness: {stiffness(tau)*1e-18:.3e} J")
print(f"Curvature length, rough: {delta:.2f} nm")
print(f"Cosine change from curvature: {c_curved-c_Y:.4f} (dimensionless)")
print(f"Apparent line tension from curvature: {apparent_tau:.2e} J/m")
print(f"Atomic spacing, rough: {spacing:.2f} nm")
print(f"Cosine change per spacing, linear: {atomic_change:.4f}")
print(f"Cosine change per spacing, full: {atomic_full:.4f}")
print(f"Temperature, rough: {temperature:.0f} K")
print(f"Thermal cosine width, formula: {sigma:.5f} (dimensionless)")
print(f"Thermal cosine width, integral: {sigma_integral:.5f} (dimensionless)")
print(f"Surface-energy spread, rough: {100*spread:.1f} percent")
print(f"Cosine change from that spread: {c_spread-c_Y:.4f} (dimensionless)")
print(f"Elastic modulus, rough: {modulus_GPa:.0f} GPa")
print(f"Residual strain, rough: {100*strain:.2f} percent")
print(f"Elastic/surface energy scale: {elastic_ratio:.4f} (dimensionless)")
print("all tests passed")
```

Running it gives:

```
Surface energy: 1.0 J/m^2
Line tension: 1.0e-10 J/m
Base radius with line tension: 10.00 nm
Line tension / surface energy: 0.100 nm
Young angle: 120.00 deg
Young cosine: -0.5000 (dimensionless)
Cosine change, formula: -0.01000 (dimensionless)
Cosine change, free shape: -0.01000 (dimensionless)
Cosine with line tension: -0.5100 (dimensionless)
Angle with line tension: 120.66 deg
Angle increase: 0.664 deg
Angle increase, linear estimate: 0.662 deg
Particle volume: 5590.0 nm^3
Cap radius: 11.626 nm
Base radius at same volume, zero tau: 10.090 nm
Free-shape departure from sphere: 8.8e-13 (relative)
Cosine shift, degree 8 to 12: -4.9e-08 (dimensionless)
Cosine change at base radius 2 nm: -0.05000
Cosine change at base radius 5 nm: -0.02000
Cosine change at base radius 20 nm: -0.00500
Cosine change at base radius 50 nm: -0.00200
Cosine change for negative tau: 0.00983
Base radius for negative tau: 10.178 nm
Rough nickel surface energy: 2.0 J/m^2
Cosine change at nickel surface energy: -0.00500
Stability limit of tau/(gamma*a): 1.102 (dimensionless)
Cap-mode stiffness: 5.648e-16 J
Curvature length, rough: 0.10 nm
Cosine change from curvature: -0.0172 (dimensionless)
Apparent line tension from curvature: 1.71e-10 J/m
Atomic spacing, rough: 0.25 nm
Cosine change per spacing, linear: 0.0276
Cosine change per spacing, full: 0.0280
Temperature, rough: 1100 K
Thermal cosine width, formula: 0.00519 (dimensionless)
Thermal cosine width, integral: 0.00519 (dimensionless)
Surface-energy spread, rough: 5.0 percent
Cosine change from that spread: 0.0238 (dimensionless)
Elastic modulus, rough: 200 GPa
Residual strain, rough: 0.10 percent
Elastic/surface energy scale: 0.0020 (dimensionless)
all tests passed
```
